# Current Power Law for Breaking a Truncated Harmonic Bond

A harmonic bond that breaks when it has absorbed $N\ge 2$ vibrational quanta, and that is excited one quantum at a time by tunnelling electrons at zero temperature, breaks at the rate

$$
R=N\gamma\left(\frac{u}{\gamma}\right)^N\left[1-C\,\frac{u}{\gamma}+O\!\left(\frac{u^2}{\gamma^2}\right)\right],
\qquad u=j f_0\left(1-\frac{\omega}{V}\right).
$$

Here $j$ is the number of electrons crossing per unit time, $\omega$ is the vibrational quantum, $V>\omega$ is the bias energy, $\gamma$ is the relaxation rate of the first excited level, and $f_0\ll1$ measures the inelastic coupling. The algebra is in atomic units, so $j$ equals the current $I$; in other units $j=I/e$. At fixed bias $u\propto I$, and therefore $R\propto I^N$ as $I\to0$. The coefficient

$$
C=(N-1)\frac{V+\omega}{V-\omega}+\frac{2N-1}{N-1}
$$

shows how weak the excitation must be: the law needs $Cu/\gamma\ll1$, which for large $N$ is much stricter than $u\ll\gamma$.

The bound levels are $n=0,1,\ldots,N-1$, with energies $n\omega$ above the ground level. Reaching level $N$ counts as irreversible dissociation. The last step, from $N-1$ to $N$, is given the same harmonic strength as the others; this is part of what "truncated harmonic" means here. An electron passes from a left to a right lead with amplitude $t+gy$, where $y=b+b^\dagger$ is the dimensionless bond coordinate. From

$$
y|n\rangle=\sqrt{n+1}\,|n+1\rangle+\sqrt n\,|n-1\rangle
$$

it follows that $t$ alone drives elastic tunnelling, that $g$ changes the bond by one quantum, and that the squared matrix elements are $n+1$ upwards and $n$ downwards.

Let the right lead be filled up to energy zero and the left lead up to $V$, with energy-independent amplitudes and densities of states $\rho_L,\rho_R$ per spin. The golden rule, with a factor 2 for spin, gives the elastic flow

$$
j=2\cdot2\pi|t|^2\rho_L\rho_R\,V ,
$$

because electrons with energies $0<E<V$ find empty final states. If the electron gives one quantum to the bond, its final energy $E-\omega$ must be positive, so $\omega<E<V$ and the window has width $V-\omega$. If it takes one quantum, $E+\omega>0$ and $E<V$, so the width is $V+\omega$. Dividing each inelastic rate by the elastic one cancels the common factors. With $f_0=|g/t|^2$,

$$
W^{\rm el}_{n\to n+1}=(n+1)\,jf_0\left(1-\frac{\omega}{V}\right),\qquad
W^{\rm el}_{n\to n-1}=n\,jf_0\left(1+\frac{\omega}{V}\right).
$$

The inelastic part of the current is smaller than the elastic part by a factor of order $f_0$ for a bond near its ground level, so $j$ may be taken as the whole current. Tunnelling from right to left is blocked: an electron starting below zero would have to end above $V$, and the one quantum it could gain is less than $V$. Within a single lead at zero temperature an electron cannot excite the bond, but it can absorb a quantum if its energy lies less than $\omega$ below the Fermi level of that lead. Such electron–hole pairs, together with decay into other vibrations, give the downward rate $n\gamma$.

I assume that all these rates are small compared with $\omega$, so that a bond starting in its ground level is described by level populations alone. The total rates are then

$$
n\to n+1:\ (n+1)u,\qquad n\to n-1:\ nd,\qquad
d=\gamma+jf_0\left(1+\frac{\omega}{V}\right).
$$

Let $\tau_n$ be the mean time to reach level $N$ from level $n$, with $\tau_N=0$. During a short time $\delta$ the bond moves up, moves down or stays:

$$
\tau_n=\delta+(n+1)u\delta\,\tau_{n+1}+nd\delta\,\tau_{n-1}
+\left[1-(n+1)u\delta-nd\delta\right]\tau_n .
$$

Cancelling $\tau_n$ and dividing by $\delta$ gives

$$
(n+1)u(\tau_n-\tau_{n+1})=1+nd(\tau_{n-1}-\tau_n).
$$

Define $s_n=(n+1)u(\tau_n-\tau_{n+1})$ and $x=u/d$. Since $\tau_{n-1}-\tau_n=s_{n-1}/(nu)$, the last term is $s_{n-1}d/u=s_{n-1}/x$. Thus

$$
s_0=1,\qquad s_n=1+\frac{s_{n-1}}{x}
\quad\Rightarrow\quad
s_n=\sum_{k=0}^{n}x^{-k}=\frac{1-x^{n+1}}{(1-x)x^n}.
$$

Adding the differences $\tau_n-\tau_{n+1}$ from $n=0$ to $N-1$ gives the mean breaking time from the ground level,

$$
T=\sum_{n=0}^{N-1}\frac{1-x^{n+1}}{(1-x)(n+1)u\,x^n}.
$$

This holds for any pumping strength within the rate model. It was tested against direct solution of the rate equations for $N=2,5,12$ at 1 nA, 100 nA and 3 µA, with the parameters of the example below; the relative differences were below $10^{-10}$.

For small $x$ the term $n=N-1$ dominates. To first order beyond it, its numerator gives a factor $1+x$, and the term $n=N-2$ is smaller by the ratio $Nx/(N-1)$. Hence

$$
T=\frac{1}{Nu\,x^{N-1}}\left[1+\left(1+\frac{N}{N-1}\right)x+O(x^2)\right].
$$

Taking $R=1/T$ and using $1+N/(N-1)=(2N-1)/(N-1)$,

$$
R=Nu\,x^{N-1}\left[1-\frac{2N-1}{N-1}x+O(x^2)\right].
$$

The ratio $x$ still contains the electron-induced downward steps. Put $q=u/\gamma$ and $a=(V+\omega)/(V-\omega)$. Then $d=\gamma+au$, so $x=q/(1+aq)$ and

$$
x^{N-1}=q^{N-1}\left[1-(N-1)aq+O(q^2)\right].
$$

Inserting this and $u=\gamma q$ gives the opening result, with the two contributions to $C$ traced to their sources. The first, $(N-1)a$, which is always the larger for $N\ge4$, arises because the current that lifts the bond also knocks it down from each intermediate level. Since $q\propto I$ at fixed bias, the local exponent is

$$
\frac{d\ln R}{d\ln I}=N-Cq+O(q^2).
$$

Identifying $1/T$ with a rate requires nearly exponential decay. Let $P_n$ be the populations, and add their rate equations for levels $0$ to $n$. The internal transitions cancel, leaving

$$
-\frac{d}{dt}\sum_{m=0}^{n}P_m=(n+1)(uP_n-dP_{n+1}),\qquad n\le N-2 .
$$

After a transient of order $1/\gamma$, all populations decay slowly and together as $e^{-Rt}$. The left side is then $R\sum_{m\le n}P_m$, which is of order $u\,x^{N-1}P_0$. It is smaller than $uP_n\sim u\,x^nP_0$ by at least one power of $x$. Therefore $P_{n+1}=xP_n[1+O(x)]$ and $P_{N-1}\simeq x^{N-1}P_0$. The loss through the top, $NuP_{N-1}$, again gives $R\simeq Nu\,x^{N-1}$. The physical origin of the power is now visible: $N-1$ factors of current come from climbing against relaxation, and the last comes from the electron that breaks the bond. For $N=4$ at 20 nA, time evolution from the ground level gave a survival probability at $t=T$ within $10^{-4}$ of $e^{-1}$.

The condition of fixed bias matters. Suppose instead that an ohmic current $I=GV$ is raised through $V$, with $G$, $f_0$, $\omega$ and $\gamma$ fixed. Then $u\propto V(1-\omega/V)=V-\omega$, and

$$
\frac{d\ln R}{d\ln I}\longrightarrow N\frac{d\ln(V-\omega)}{d\ln V}=\frac{NV}{V-\omega}
$$

at low current. The excess over $N$ comes from the inelastic threshold, not from extra quanta.

For a worked example, take round, only roughly typical values in the regime of a Si–H stretch in a SiCOH interlayer dielectric: $\omega=0.25$ eV and $N=12$, hence a bond energy of 3.0 eV, a lifetime of 100 ps and $f_0=0.001$. The bond lies in a leaking percolation path with a 2 V drop over 4 nm, and carries up to 100 nA. Then $j=6.242\times10^{11}\ {\rm s^{-1}}$ and

$$
u=6.242\times10^{11}\times0.001\left(1-\frac{0.25}{2}\right){\rm s^{-1}}
=5.46\times10^8\ {\rm s^{-1}},\qquad \frac{u}{\gamma}=0.0546 .
$$

The leading law gives $12\times10^{10}\times(0.0546)^{12}\simeq8.4\times10^{-5}\ {\rm s^{-1}}$. The full ladder rate is $3.6\times10^{-5}\ {\rm s^{-1}}$, a mean breaking time of $2.8\times10^4$ s, or 7.7 h. The leading law is too high by more than a factor of two although $u/\gamma$ is only about 5%. The reason is the coefficient

$$
C=11\times\frac{2.25}{1.75}+\frac{23}{11}=16.2,\qquad C\frac{u}{\gamma}=0.89 .
$$

At this current the first-order bracket, $1-0.89$, is itself a poor approximation to the rate, and the full sum for $T$ is needed. At 10 nA the first-order correction $Cu/\gamma$ is ten times smaller, 0.089, and describes the deviation well: the full rate is $7.7\times10^{-17}\ {\rm s^{-1}}$ against $8.4\times10^{-17}\ {\rm s^{-1}}$ from the leading law. The local exponent is 11.9 at 10 nA and 11.2 at 100 nA. For an ohmic bias sweep the low-current exponent would be $12\times2/1.75=13.7$.

Finite temperature adds upward steps $(n+1)\gamma n_B$ from the relaxation bath, with $n_B=1/(e^{\omega/k_BT_b}-1)$ at bath temperature $T_b$, and changes the bath's downward rate to $n\gamma(1+n_B)$. For small $u/\gamma$ and $n_B$, repeating the leading-order argument with $u$ replaced by $u+\gamma n_B$ gives

$$
R\simeq N\gamma\left(\frac{u}{\gamma}+n_B\right)^N,\qquad
\frac{d\ln R}{d\ln I}\simeq\frac{Nu}{u+\gamma n_B}.
$$

At 378 K, taken as the temperature of use, $n_B=4.6\times10^{-4}$. The two kinds of pumping are equal at 0.85 nA, where the exponent has fallen to 6.0; at lower current it tends to zero. At 100 nA the bath raises the rate by 10%. If the dissipated power $IV$ is released within a sphere of radius $r=2$ nm in a medium of thermal conductivity $\kappa=0.3$ W/(m K), a rough value for a porous glass, the surface warms by $IV/(4\pi\kappa r)\simeq27$ K. The rate is then 17% above its zero-temperature value. The average field is 5 MV/cm, comparable to the breakdown fields of such dielectrics, so the example describes a heavily stressed path rather than normal operation. Displacing one elementary charge by 0.1 nm along this field yields 0.05 eV, but a tilted bond has its barrier further out. For the Morse bond introduced below, with the Si–H reduced mass and a full charge, the barrier lies about 0.33 nm from equilibrium and falls to 2.80 eV. This is still above eleven quanta, 2.75 eV, so $N$ stays 12, though narrowly; the Morse rate at 100 nA rises by a factor of about 7, counting only escape over the barrier.

The restriction to one-quantum steps is more delicate. At zero temperature and vanishing current, the intermediate levels decay at rates independent of $I$, and each electron needed contributes one power of $I$. The exponent is therefore the smallest number of electrons that can break the bond, not the number of quanta. Adding two-quantum steps $n\leftrightarrow n+2$ with squared matrix element $10^{-3}(n+1)(n+2)/2$ relative to the 0–1 step, and relaxation proportional to the energy released, raises the ladder rate at 100 nA by a factor 1.6, and the low-current exponent becomes 6, which is $N/2$ for even $N$.

A real bond is also anharmonic. Consider a Morse bond with the same fundamental quantum, 0.25 eV, and the same 3.0 eV from ground level to dissociation. Its levels crowd together towards dissociation, so that it has 24 bound levels instead of 12. Keep the coupling linear in the displacement, and let each relaxation rate be proportional to the squared matrix element times the energy released, as for electron–hole pairs. If steps are restricted to neighbouring levels, with escape from the top one, the low-current exponent is 24 and the rate at 100 nA drops to $6.5\times10^{-12}\ {\rm s^{-1}}$. The Morse coordinate, however, also has overtones. The squared 0–2 matrix element is about 1% of the 0–1 value, and longer jumps, including jumps into the continuum, are allowed as well. With all of them the rate is $5.4\times10^{-5}\ {\rm s^{-1}}$, 1.5 times that of the harmonic ladder. This closeness does not validate the ladder: the extra rungs and the overtones change the rate by many decades in opposite directions. The exponent reveals the difference. At zero temperature it is 7.3 at 100 nA and tends to 2 at vanishing current, because two electrons with at most 2 eV each suffice to supply 3 eV. The values at 100 nA depend on the relaxation law, which in a dielectric is set mainly by decay into other vibrations rather than by electron–hole pairs. Omitting the energy factor gives $1.3\times10^{-5}\ {\rm s^{-1}}$ and exponent 6.2; a factor cubic in the energy gives $7.2\times10^{-4}\ {\rm s^{-1}}$ and 8.7. The weak linear coupling is also strained near the top: the mean displacement makes $|g\langle y\rangle/t|$ about 0.7 at $n=20$ and above 1 at $n=22$ and 23, and levels 20 to 23 carry nearly 30% of the escape. The Morse figures at 100 nA are therefore indicative only.

Set beside a real SiCOH dielectric, these numbers describe a mechanism rather than predict a lifetime. A current of 100 nA through one bond is far from uniform leakage. A leakage density of $10^{-6}\ {\rm A/cm^2}$ sends $10^{-20}$ A through 1 nm², for which the ideal zero-temperature law gives a rate near $10^{-160}\ {\rm s^{-1}}$; thermal climbing of the same ladder at 378 K, without current, gives about $10^{-29}\ {\rm s^{-1}}$. Overtones make the first figure irrelevant for an anharmonic bond, but at zero temperature two electrons must still act within about one lifetime. With 0.062 electrons per second, the estimate $(0.062f_0)^2/\gamma$ is about $4\times10^{-19}\ {\rm s^{-1}}$, before reduction by the weak overtones required. At 378 K heat can replace one of the two electrons: a bond thermally excited by 1 eV, which has a Boltzmann probability of about $5\times10^{-14}$, needs only one electron of 2 eV. The corresponding estimate, $0.062f_0\times5\times10^{-14}\simeq3\times10^{-18}\ {\rm s^{-1}}$, again before reduction by overtones, is larger but still tiny. Both figures are generous upper estimates: the long overtone jumps required are weaker than the 0–1 step by many decades, and the phase space vanishes for an electron that gives up its full 2 eV. In this picture, current-driven breaking of a given bond needs a concentrated path. Even there $f_0$ is poorly known. It enters together with $I$ as a product, so doubling $f_0$ at 50 nA has the same effect as doubling the current to 100 nA: the rate rises by a factor of about 2700. A path made of several trap-to-trap steps would also divide the 2 V between them, and a step below 0.25 V could not pump the ladder at zero temperature.

The harmonic assumption can matter greatly for accelerated testing. Between 100 and 10 nA the ideal zero-temperature ladder slows by a factor $4.6\times10^{11}$. For the Morse bond the exponent falls from 7.3 at 100 nA to 3.1 at 10 nA, and the factor is only $5.7\times10^4$. Extrapolating with $I^{12}$ would then overstate the bond's life at 10 nA by about seven decades. The power $N$ belongs to the harmonic one-quantum ladder; a measured exponent does not by itself count the quanta in a bond. The numerical output below lists the main values of the example.

## Computed results

```
Quantum w = 0.25 eV; quanta to break N = 12
Bond energy = 3.00 eV; bias V = 2.0 V
Lifetime = 100 ps; gamma = 1.00e+10 1/s
Amplitude ratio squared f0 = 1.0e-03
Inelastic fraction f0(1-w/V) = 8.750e-04
Current = 100 nA = 6.242e+11 electrons/s
Pump rate u = 5.461e+08 1/s; u/gamma = 0.0546
Correction coefficient C = 16.234; C u/gamma = 0.887
Ideal ladder, 0 K: current, full rate, leading law, local exponent
     10 nA  7.734e-17 1/s  8.448e-17 1/s  11.912
     20 nA  2.902e-13 1/s  3.460e-13 1/s  11.825
     50 nA  1.334e-08 1/s  2.062e-08 1/s  11.572
    100 nA  3.589e-05 1/s  8.448e-05 1/s  11.173
Mean breaking time at 100 nA = 2.787e+04 s = 7.74 h
Low-current exponent, ohmic bias sweep = 13.714
Temperature of use = 378 K; n_B = 4.645e-04
Rate factor at temperature of use = 1.101
Current where thermal and electron pumping match = 0.851 nA; exponent there = 5.992
Thermal conductivity = 0.3 W/(m K); hot radius = 2.0 nm
Self-heating = 26.5 K; rate factor with it = 1.172
Path length = 4.0 nm; field = 5.0 MV/cm
Field work over 0.1 nm = 0.050 eV
Two-quantum relative strength = 1.0e-03; rate factor = 1.637
Low-current exponent with two-quantum channel = 6.000
Morse depth = 3.1291 eV; bound levels = 24
Morse 0-2 strength relative to 0-1 = 0.0109
Morse, single-rung steps: rate = 6.473e-12 1/s
Morse, single-rung steps: low-current exponent = 23.999
Morse, all steps: rate = 5.443e-05 1/s
Morse, all steps: rate / ideal rate = 1.517e+00
Morse, all steps: exponent at 100 nA = 7.257
Morse, all steps: low-current exponent = 2.000
Uniform leakage = 1.0e-06 A/cm2; through 1 nm2 = 1.0e-20 A
log10(rate in 1/s), uniform leakage, 0 K = -160.1
log10(rate in 1/s), no current, 378 K = -28.9
```
